# Levin's Relation for Two-Phase Thermal Expansion and Its Voigt–Reuss Limits: a numerical check

```python
# Result under test: for two bonded isotropic elastic phases of any geometry,
#   beta_eff = <beta> + P (1/K_eff - <1/K>),
#   P = (beta1 - beta2) / (1/K1 - 1/K2).
# K: bulk modulus, G: shear modulus (eV/angstrom^3); beta: volumetric
# expansion (1/K); f: volume fraction; <..>: volume average.
# beta_eff is found by heating at zero mean stress, 1/K_eff by applying
# pressure. Voigt K_eff must give Turner's formula, Reuss K_eff <beta>.
import numpy as np
import sympy as sp
from scipy import constants

GPA = constants.e / 1e-30 / 1e9      # GPa in one eV/angstrom^3
K1, G1, BETA1 = 0.5, 0.2, 60e-6      # soft phase
K2, G2, BETA2 = 2.0, 1.2, 18e-6      # stiff phase
F2 = 0.4
F1 = 1 - F2
PPM = 1e6


def close(a, b, rel=1e-8):
    return abs(a - b) <= rel * max(abs(a), abs(b))


P = (BETA1 - BETA2) / (1 / K1 - 1 / K2)
mean_beta = F1 * BETA1 + F2 * BETA2
mean_compliance = F1 / K1 + F2 / K2
K_voigt = F1 * K1 + F2 * K2
K_reuss = 1 / mean_compliance
turner = (F1 * K1 * BETA1 + F2 * K2 * BETA2) / K_voigt


def levin(K_eff):
    return mean_beta + P * (1 / K_eff - mean_compliance)


def common_shear(G):
    """Bulk modulus and expansion when both phases share the modulus G."""
    g = 4 * G / 3
    K_eff = 1 / (F1 / (K1 + g) + F2 / (K2 + g)) - g
    top = F1 * K1 * BETA1 / (K1 + g) + F2 * K2 * BETA2 / (K2 + g)
    return K_eff, top / (F1 * K1 / (K1 + g) + F2 * K2 / (K2 + g))


# ---- symbolic check of the special cases --------------------------------
k1, k2, b1, b2, f, gs = sp.symbols('k1 k2 b1 b2 f g', positive=True)


def average(a, b):
    return (1 - f) * a + f * b


def levin_symbolic(K_eff):
    slope = (b1 - b2) / (1 / k1 - 1 / k2)
    return average(b1, b2) + slope * (1 / K_eff - average(1 / k1, 1 / k2))


turner_symbolic = average(k1 * b1, k2 * b2) / average(k1, k2)
assert sp.simplify(levin_symbolic(average(k1, k2)) - turner_symbolic) == 0
reuss_symbolic = 1 / average(1 / k1, 1 / k2)
assert sp.simplify(levin_symbolic(reuss_symbolic) - average(b1, b2)) == 0
K_common = 1 / average(1 / (k1 + gs), 1 / (k2 + gs)) - gs
beta_common = (average(k1 * b1 / (k1 + gs), k2 * b2 / (k2 + gs))
               / average(k1 / (k1 + gs), k2 / (k2 + gs)))
assert sp.simplify(levin_symbolic(K_common) - beta_common) == 0


# ---- coated sphere from its boundary conditions -------------------------
def coated_sphere(core, shell, core_fraction, temperature, pressure):
    """u = A r in the core, B r + C/r^2 in the shell, outer radius 1.
    Returns volume strain, core pressure and mean shell pressure."""
    Kc, Gc, bc = core
    Ks, Gs, bs = shell
    a = core_fraction ** (1 / 3)

    def traction(K, G, slope, ratio):
        return (K + 4 * G / 3) * slope + 2 * (K - 2 * G / 3) * ratio

    core_r = traction(Kc, Gc, 1, 1)
    shell_r = traction(Ks, Gs, 1, 1)
    shell_a = traction(Ks, Gs, -2 / a**3, 1 / a**3)
    shell_1 = traction(Ks, Gs, -2, 1)
    matrix = np.array([[a, -a, -1 / a**2],
                       [core_r, -shell_r, -shell_a],
                       [0, shell_r, shell_1]])
    rhs = np.array([0,
                    (Kc * bc - Ks * bs) * temperature,
                    Ks * bs * temperature - pressure])
    A, B, C = np.linalg.solve(matrix, rhs)
    return (3 * (B + C), -Kc * (3 * A - bc * temperature),
            -Ks * (3 * B - bs * temperature))


soft, stiff = (K1, G1, BETA1), (K2, G2, BETA2)
spheres = {}
for name, core, shell, fraction in (('soft shell', stiff, soft, F2),
                                    ('stiff shell', soft, stiff, F1)):
    heated = coated_sphere(core, shell, fraction, 1.0, 0.0)
    pressed = coated_sphere(core, shell, fraction, 0.0, 1.0)
    beta_eff, K_eff = heated[0], -1 / pressed[0]
    b_core, b_shell = pressed[1], pressed[2]
    assert close(beta_eff, levin(K_eff))
    K_formula, beta_formula = common_shear(shell[1])
    assert close(K_eff, K_formula) and close(beta_eff, beta_formula)
    assert close(fraction * b_core + (1 - fraction) * b_shell, 1)
    assert close(fraction * b_core * core[2]
                 + (1 - fraction) * b_shell * shell[2], beta_eff)
    assert close(heated[1], P * (1 - b_core))
    assert K_reuss < K_eff < K_voigt and turner < beta_eff < mean_beta
    spheres[name] = (K_eff, beta_eff, b_core, b_shell, heated[1])


# ---- periodic cells: full three-dimensional elasticity ------------------
SHAPE = (5, 7, 9)                    # odd grid, trigonometric displacement
N = int(np.prod(SHAPE))


def strain_operator():
    """Strain (xx,yy,zz and sqrt2 times yz,xz,xy) at all grid points from
    the periodic displacement and six mean-strain components."""
    derivative = []
    for axis in range(3):
        factors = [np.eye(n) for n in SHAPE]
        n = SHAPE[axis]
        wave = 2j * np.pi * np.fft.fftfreq(n, 1 / n)
        spectrum = wave[:, None] * np.fft.fft(np.eye(n), axis=0)
        factors[axis] = np.fft.ifft(spectrum, axis=0).real
        derivative.append(np.kron(np.kron(factors[0], factors[1]),
                                  factors[2]))
    op = np.zeros((6, N, 3 * N + 6))
    for i in range(3):
        op[i, :, i * N:(i + 1) * N] = derivative[i]
    for row, (i, j) in zip((3, 4, 5), ((1, 2), (0, 2), (0, 1))):
        op[row, :, i * N:(i + 1) * N] = derivative[j] / np.sqrt(2)
        op[row, :, j * N:(j + 1) * N] = derivative[i] / np.sqrt(2)
    for row in range(6):
        op[row, :, 3 * N + row] = 1
    return op


STRAIN = strain_operator()
DILATION = STRAIN[:3].sum(axis=0)


def solve_cell(K, G, beta):
    """Heating by 1 K at zero mean stress, and unit pressure at fixed T."""
    A = DILATION.T @ ((K - 2 * G / 3)[:, None] * DILATION)
    for part in STRAIN:
        A += part.T @ ((2 * G)[:, None] * part)
    A /= N
    for i in range(3):               # removes the free rigid translation
        A[i * N:(i + 1) * N, i * N:(i + 1) * N] += 1 / N
    rhs = np.zeros((3 * N + 6, 2))
    rhs[:, 0] = DILATION.T @ (K * beta) / N
    rhs[3 * N:3 * N + 3, 1] = -1
    x = np.linalg.solve(A, rhs)
    theta = DILATION @ x
    return (theta[:, 0].mean(), -1 / theta[:, 1].mean(),
            -K * theta[:, 1], x)


rng = np.random.default_rng(7)
random_cell = np.zeros(N, bool)
random_cell[rng.permutation(N)[:round(F2 * N)]] = True
columns = np.zeros(SHAPE[0] * SHAPE[1], bool)
columns[rng.permutation(columns.size)[:round(F2 * columns.size)]] = True
layers = np.arange(SHAPE[0]) < round(F2 * SHAPE[0])
geometries = {'random': random_cell,
              'columns': np.repeat(columns, SHAPE[2]),
              'layers': np.repeat(layers, SHAPE[1] * SHAPE[2])}
cells = {}
for name, is_stiff in geometries.items():
    assert close(is_stiff.mean(), F2)
    K = np.where(is_stiff, K2, K1)
    G = np.where(is_stiff, G2, G1)
    beta = np.where(is_stiff, BETA2, BETA1)
    beta_eff, K_eff, local_pressure, x = solve_cell(K, G, beta)
    assert close(beta_eff, levin(K_eff))
    assert K_reuss < K_eff < K_voigt and turner < beta_eff < mean_beta
    assert close(local_pressure.mean(), 1)
    assert close((local_pressure * beta).mean(), beta_eff)
    # heating together with pressure P per kelvin: uniform pure dilation
    strain = STRAIN @ (x[:, 0] + P * x[:, 1])
    expected = np.zeros((6, 1))
    expected[:3] = (BETA1 - P / K1) / 3
    assert np.abs(strain - expected).max() < 1e-8 * BETA1
    spread_heat = (DILATION @ x[:, 0]).std()
    assert spread_heat > 0.01 * BETA1    # heating alone is not uniform
    cells[name] = (K_eff, beta_eff, spread_heat)

# Equal bulk moduli, different shear moduli: plain average of beta.
G_random = np.where(random_cell, G2, G1)
beta_random = np.where(random_cell, BETA2, BETA1)
equal_K = solve_cell(np.full(N, K1), G_random, beta_random)
assert close(equal_K[0], mean_beta) and close(equal_K[1], K1)

# Common shear modulus: geometry drops out, and both limits are approached.
scan = []
K_random = np.where(random_cell, K2, K1)
for G_common in (0.001, 0.1, 1.0, 10.0, 1000.0):
    beta_eff, K_eff, _, _ = solve_cell(K_random, np.full(N, G_common),
                                      beta_random)
    K_formula, beta_formula = common_shear(G_common)
    # looser tolerance: rounding grows with the ratio of G to K
    assert close(K_eff, K_formula, 1e-6)
    assert close(beta_eff, beta_formula, 1e-6)
    scan.append((G_common, K_eff, beta_eff))
assert close(scan[0][2], mean_beta, 0.01)
assert close(scan[-1][2], turner, 0.01)

# Three phases: the law survives only if the points (1/K, beta) are collinear.
phase = rng.integers(0, 3, N)
K3, G3, OFFSET = 1.0, 0.5, 20e-6
beta3_line = BETA1 + P * (1 / K3 - 1 / K1)
K_three = np.array([K1, K2, K3])[phase]
G_three = np.array([G1, G2, G3])[phase]
miss = []
for extra in (0.0, OFFSET):
    beta_three = np.array([BETA1, BETA2, beta3_line + extra])[phase]
    beta_eff, K_eff, local_pressure, _ = solve_cell(K_three, G_three,
                                                   beta_three)
    miss.append(beta_eff - (BETA1 + P * (1 / K_eff - 1 / K1)))
    predicted_miss = (local_pressure * (phase == 2)).mean() * extra
    assert abs(miss[-1] - predicted_miss) < 1e-8 * BETA1
assert miss[1] > 1e-6

# ---- numbers for the text ----------------------------------------------
print('Moduli in eV/angstrom^3; expansions volumetric, in 1e-6/K')
print(f'soft phase: K1 = {K1}, G1 = {G1}, beta1 = {BETA1*PPM:.1f}')
print(f'stiff phase: K2 = {K2}, G2 = {G2}, beta2 = {BETA2*PPM:.1f}')
print(f'fractions: f1 = {F1:.1f}, f2 = {F2:.1f}')
print(f'P = {P*PPM:.3f} 1e-6 eV/angstrom^3 per K')
print(f'common value beta - P/K = {(BETA1-P/K1)*PPM:.3f} 1e-6/K')
print(f'<1/K> = {mean_compliance:.4f} angstrom^3/eV')
print(f'Reuss K = {K_reuss:.4f}, rule of mixtures = {mean_beta*PPM:.3f}')
print(f'Voigt K = {K_voigt:.4f}, Turner = {turner*PPM:.3f}')
for name, (K_eff, beta_eff, bc, bs, pc) in spheres.items():
    print(f'Coated sphere, {name}:')
    print(f'  K_eff = {K_eff:.4f} eV/angstrom^3 = {K_eff*GPA:.2f} GPa')
    print(f'  beta_eff by heating = {beta_eff*PPM:.3f} 1e-6/K')
    print(f'  beta_eff by Levin   = {levin(K_eff)*PPM:.3f} 1e-6/K')
    print(f'  linear expansion = {beta_eff*PPM/3:.3f} 1e-6/K')
    print(f'  pressure factors: core {bc:.4f}, shell {bs:.4f}')
    print(f'  core pressure, free heating = {pc*PPM:.3f}'
          ' 1e-6 eV/angstrom^3 per K')
print(f'Periodic cells, grid {SHAPE}, stiff points {random_cell.sum()}/{N}')
for name, (K_eff, beta_eff, spread) in cells.items():
    print(f'  {name}: K_eff = {K_eff:.4f}, heating {beta_eff*PPM:.3f},'
          f' Levin {levin(K_eff)*PPM:.3f}')
    print(f'    rms dilation spread, heating alone = {spread*PPM:.3f} 1e-6/K')
print(f'Equal K = {K1}: beta_eff = {equal_K[0]*PPM:.3f} 1e-6/K')
print('Common shear modulus G, random cell:')
for G_common, K_eff, beta_eff in scan:
    print(f'  G = {G_common:g}: K_eff = {K_eff:.4f},'
          f' beta_eff = {beta_eff*PPM:.3f}')
print(f'Three phases: K3 = {K3}, G3 = {G3},'
      f' collinear beta3 = {beta3_line*PPM:.3f}')
print(f'  fraction of phase 3 = {(phase == 2).mean():.4f}')
print(f'  miss, collinear = {abs(miss[0])*PPM:.3f} 1e-6/K')
print(f'  miss, beta3 raised by {OFFSET*PPM:.1f} = {miss[1]*PPM:.3f} 1e-6/K')
print('all tests passed')
```

Running it gives:

```
Moduli in eV/angstrom^3; expansions volumetric, in 1e-6/K
soft phase: K1 = 0.5, G1 = 0.2, beta1 = 60.0
stiff phase: K2 = 2.0, G2 = 1.2, beta2 = 18.0
fractions: f1 = 0.6, f2 = 0.4
P = 28.000 1e-6 eV/angstrom^3 per K
common value beta - P/K = 4.000 1e-6/K
<1/K> = 1.4000 angstrom^3/eV
Reuss K = 0.7143, rule of mixtures = 43.200
Voigt K = 1.1000, Turner = 29.455
Coated sphere, soft shell:
  K_eff = 0.7760 eV/angstrom^3 = 124.33 GPa
  beta_eff by heating = 40.082 1e-6/K
  beta_eff by Levin   = 40.082 1e-6/K
  linear expansion = 13.361 1e-6/K
  pressure factors: core 1.1856, shell 0.8763
  core pressure, free heating = -5.196 1e-6 eV/angstrom^3 per K
Coated sphere, stiff shell:
  K_eff = 0.9200 eV/angstrom^3 = 147.40 GPa
  beta_eff by heating = 34.435 1e-6/K
  beta_eff by Levin   = 34.435 1e-6/K
  linear expansion = 11.478 1e-6/K
  pressure factors: core 0.6522, shell 1.5217
  core pressure, free heating = 9.739 1e-6 eV/angstrom^3 per K
Periodic cells, grid (5, 7, 9), stiff points 126/315
  random: K_eff = 0.8275, heating 37.837, Levin 37.837
    rms dilation spread, heating alone = 12.753 1e-6/K
  columns: K_eff = 0.8077, heating 38.665, Levin 38.665
    rms dilation spread, heating alone = 13.946 1e-6/K
  layers: K_eff = 0.8207, heating 38.118, Levin 38.118
    rms dilation spread, heating alone = 12.968 1e-6/K
Equal K = 0.5: beta_eff = 43.200 1e-6/K
Common shear modulus G, random cell:
  G = 0.001: K_eff = 0.7147, beta_eff = 43.180
  G = 0.1: K_eff = 0.7478, beta_eff = 41.442
  G = 1: K_eff = 0.9024, beta_eff = 35.027
  G = 10: K_eff = 1.0633, beta_eff = 30.332
  G = 1000: K_eff = 1.0996, beta_eff = 29.464
Three phases: K3 = 1.0, G3 = 0.5, collinear beta3 = 32.000
  fraction of phase 3 = 0.3841
  miss, collinear = 0.000 1e-6/K
  miss, beta3 raised by 20.0 = 7.852 1e-6/K
all tests passed
```
